# Curvature enhancement of oxide capacitance in a gate-all-around silicon wire

## A nearly flat wire

Take a silicon wire of radius 50 nm, covered by 2 nm of oxide and surrounded by a metal gate. On the scale of the oxide thickness the surface is almost flat, so the oxide is nearly a parallel-plate capacitor rolled into a tube. One plate is slightly larger than the other: the gate has radius 52 nm, hence 4 percent more area than the silicon. The average area crossed by the field is about 2 percent larger than the silicon area. Since a plate capacitance is proportional to area, the capacitance per unit silicon area should be about 2 percent above that of a flat oxide of equal thickness. The full calculation below gives 1.99 percent.

Now shrink the silicon radius to $R=5$ nm and keep the oxide thickness $t=2$ nm. The gate has $7/5=1.4$ times the silicon area, and the same argument predicts an enhancement of 20 percent. Here the area changes appreciably across the oxide, and the kind of average matters.

## The estimate, with the right average

Divide the oxide into thin concentric shells. Every shell carries the same electric flux, and their voltages add, so the shells are capacitors in series. For capacitors in series the inverse capacitances add, and each inverse capacitance is proportional to the inverse of the shell's area. One must therefore average the inverse area.

Measured in units of the silicon area, the area is 1 at the silicon, 1.2 halfway through the oxide and 1.4 at the gate. Simpson's rule, with weights 1, 4 and 1, gives the mean inverse area

$$
\frac16\left(1+\frac{4}{1.2}+\frac{1}{1.4}\right)
=\frac{1+3.333+0.714}{6}=0.8413 .
$$

The capacitance enhancement factor is its inverse, $1/0.8413=1.189$. The estimate is thus 19 percent. The simple mean area gave 20 percent because the inverse of a mean inverse is never larger than the ordinary mean.

## Derivation for concentric surfaces

The model is a long circular wire with a concentric gate. End effects are neglected, the oxide has uniform permittivity $\varepsilon$ and contains no charge, and the silicon charge is first placed at the silicon surface. The symbol $V$ means the voltage across the oxide. It generally differs from the full gate voltage, which also includes the band bending in the silicon and the work-function difference between gate and silicon.

Let the gate be positive, with charge $+\lambda$ per unit length, and let the silicon carry $-\lambda$, where $\lambda>0$. A coaxial Gauss cylinder of radius $r$ and length $L$, lying in the oxide, encloses charge $-\lambda L$. By symmetry the field is radial and uniform over the curved surface, so

$$
\varepsilon E_r(2\pi rL)=-\lambda L,
\qquad
E_r=-\frac{\lambda}{2\pi\varepsilon r}.
$$

The minus sign says that the field points inward, from gate to silicon. The voltage of the gate relative to the silicon surface is

$$
V=-\int_R^{R+t}E_r\,dr
=\frac{\lambda}{2\pi\varepsilon}\int_R^{R+t}\frac{dr}{r}
=\frac{\lambda}{2\pi\varepsilon}\ln\frac{R+t}{R}.
$$

The capacitance per length is $\lambda/V$. A unit length of wire has silicon surface area $2\pi R$, so the capacitance per silicon area is

$$
C_w=\frac{\lambda}{2\pi R\,V}
=\frac{\varepsilon}{R\ln(1+t/R)} .
$$

A planar oxide of the same thickness has $C_p=\varepsilon/t$. With $x=t/R$, the ratio is

$$
F=\frac{C_w}{C_p}=\frac{t}{R\ln(1+t/R)}
=\frac{x}{\ln(1+x)} .
$$

This agrees with the series argument. In units of the silicon area the shell area is $r/R$, and its mean inverse is

$$
\frac1t\int_R^{R+t}\frac{R}{r}\,dr
=\frac{R}{t}\ln(1+t/R)=\frac1F .
$$

For the 5 nm wire, $x=0.4$ and $\ln1.4=0.33647$, so $F=0.4/0.33647=1.1888$. A numerical solution of the radial potential equation on 3000 cells, which does not use the logarithmic formula, also gives 1.1888.

## How good were the quick estimates?

For a thin oxide, write $F=1+a_1x+a_2x^2+a_3x^3+\dots$ and require $F\ln(1+x)=x$, using

$$
\ln(1+x)=x-\frac{x^2}{2}+\frac{x^3}{3}-\frac{x^4}{4}+\dots
$$

The coefficients of $x^2$, $x^3$ and $x^4$ in the product must vanish:

$$
a_1-\frac12=0,\qquad
a_2-\frac{a_1}{2}+\frac13=0,\qquad
a_3-\frac{a_2}{2}+\frac{a_1}{3}-\frac14=0 .
$$

The first gives $a_1=1/2$. The second then gives $a_2=1/4-1/3=-1/12$, and the third gives $a_3=-1/24-1/6+1/4=1/24$. Hence

$$
F=1+\frac{x}{2}-\frac{x^2}{12}+\frac{x^3}{24}+\dots
$$

The mean-area estimate is the first-order result. At $x=0.4$ the successive approximations are 1.2000, 1.1867 and 1.1893, approaching 1.1888 from alternating sides in these three steps.

The first estimate is also a strict upper bound in this model, by an energy argument. For a radial potential $\phi(r)$ with the correct values on both surfaces, the field energy per length is

$$
W[\phi]=\frac{\varepsilon}{2}\int_R^{R+t}
\left(\frac{d\phi}{dr}\right)^2 2\pi r\,dr .
$$

Write $\phi=\phi_0+\eta$, where $\phi_0$ is the true potential and $\eta$ vanishes on both surfaces. Gauss's law gives $2\pi\varepsilon r\,\phi_0'=\lambda$, a constant. The cross term in the energy is therefore

$$
\int_R^{R+t}2\pi\varepsilon r\,\phi_0'\eta'\,dr
=\lambda[\eta(R+t)-\eta(R)]=0 .
$$

What remains is $W[\phi]=W[\phi_0]+W[\eta]\ge W[\phi_0]$. The true energy is $W[\phi_0]=\tfrac12\int\lambda\phi_0'\,dr=\tfrac12\lambda V$, which is half the capacitance per length times $V^2$. A trial potential thus cannot underestimate the capacitance. The linear trial has $\phi'=V/t$ and energy

$$
W=\frac{\varepsilon V^2}{2t^2}\,\pi\left[(R+t)^2-R^2\right]
=\frac{V^2}{2}\,\frac{2\pi R\varepsilon}{t}\left(1+\frac{t}{2R}\right).
$$

Division by $V^2/2$ and by $2\pi R\varepsilon/t$ leaves $F\le1+x/2$.

For a lower bound, define $h(y)=\sqrt y-1/\sqrt y-\ln y$ for $y\ge1$. Then $h(1)=0$ and

$$
h'(y)=\frac{1}{2\sqrt y}+\frac{1}{2y^{3/2}}-\frac1y
=\frac{(\sqrt y-1)^2}{2y^{3/2}}\ge0 .
$$

So $h(y)\ge0$, or $\ln y\le(y-1)/\sqrt y$. Setting $y=1+x$ gives $F\ge\sqrt{1+x}$. For the example,

$$
1.183\le F\le1.200 ,
$$

so within this model the enhancement must lie between about 18 and 20 percent.

## What is being compared

The comparison holds the physical oxide thickness and the oxide voltage fixed, and divides the charge by the silicon area. Each choice affects the statement.

Per unit gate area, the wire capacitance is smaller by the area ratio $1+x$. Relative to the planar value it is $F/(1+x)=1.1888/1.4=0.849$. The same wire is therefore 19 percent above the planar value by one convention and 15 percent below it by the other. The silicon area is the natural choice when one asks how many carriers the gate induces at a given silicon surface.

The direction of curvature matters too. Suppose the silicon lies outside, with its inner surface at radius $R$, and the gate lies inside at radius $R-t$. The voltage integral now gives $\ln[R/(R-t)]=-\ln(1-x)$, and

$$
F_{\rm rev}=\frac{x}{-\ln(1-x)}\qquad(0<x<1).
$$

Since $-\ln(1-x)=x+x^2/2+\dots$ exceeds $x$, this factor is below one. For $x=0.4$ it is 0.783. The field lines now converge on the gate, and the oxide offers less area than the silicon surface.

The opposite limit from a flat surface is a wire much thinner than its oxide. For $x\gg1$, $F\approx x/\ln x$, so the enhancement per silicon area grows without limit in the continuum model. The total capacitance per length behaves differently: $2\pi\varepsilon/\ln(1+t/R)$ falls slowly to zero as $R\to0$ at fixed $t$. A thinner wire has more charge per unit surface but less charge per unit length. At $t=2$ nm the enhancement is 4.92 percent for $R=20$ nm, 9.70 percent for 10 nm, 18.88 percent for 5 nm and 30.51 percent for 3 nm.

## Numbers for the 5 nm wire

With a relative permittivity of 3.9 for SiO2, the planar capacitance is

$$
C_p=\frac{3.9\,\varepsilon_0}{2\ {\rm nm}}=1.727\ \mu{\rm F/cm^2}.
$$

The wire value is $1.1888\times1.727=2.053\ \mu{\rm F/cm^2}$, or $0.02053\ {\rm F/m^2}$. Multiplication by the circumference $2\pi R$ gives 0.645 fF per micrometre of wire.

The same result can be expressed as the planar oxide thickness with equal capacitance,

$$
t_{\rm eq}=R\ln(1+t/R)=5\ {\rm nm}\times0.33647=1.68\ {\rm nm}.
$$

Curvature therefore acts like a thinning of the oxide by 0.32 nm. A real thickness error competes with it: an oxide thinner by 0.1 nm, at fixed silicon radius, raises the wire capacitance by 4.5 percent. To identify the curvature effect in a measurement, the thickness must be known to much better than 0.3 nm.

At 1 V across the oxide the electron density is $C_wV/e=1.28\times10^{13}\ {\rm cm^{-2}}$. The field at the silicon surface has magnitude

$$
|E(R)|=\frac{\lambda}{2\pi\varepsilon R}
=\frac{C_wV}{\varepsilon}=F\,\frac Vt .
$$

This is $1.1888\times5.00=5.94$ MV/cm, compared with 5.00 MV/cm in the planar oxide. At the gate it falls by the factor $5/7$ to 4.25 MV/cm. The extra charge is accompanied by an equal fractional increase in peak field. If the peak field, instead of the voltage, is held fixed, the charge per silicon area is $\varepsilon|E(R)|$ in both geometries and the advantage disappears.

As a rough illustration, suppose breakdown occurred when the local field reached 10 MV/cm. The limiting voltage would be 2.00 V for the planar oxide and 1.68 V for the wire. This criterion is crude for a 2 nm oxide, whose lifetime also depends on voltage, temperature, stress time and defects.

## Charge below the silicon surface

Quantum confinement keeps the electrons from piling up at the oxide boundary. A simple correction puts the charge on a cylindrical sheet at depth $z$, hence at radius $R-z$. For an undoped core there is no field inside the sheet, because a Gauss cylinder there encloses no charge; the depletion charge of a doped wire would change this. Between sheet and oxide the field follows the same law as before with the silicon permittivity $\varepsilon_{\rm Si}$. The flux is continuous at the interface, and the two voltages add:

$$
V_{\rm tot}=\frac{\lambda}{2\pi}\left[
\frac{\ln(1+t/R)}{\varepsilon}
+\frac{\ln[R/(R-z)]}{\varepsilon_{\rm Si}}\right].
$$

Multiplying by $2\pi R/\lambda$ gives the inverse capacitance per silicon surface area,

$$
\frac1{C_{\rm geo}}=
\frac{R\ln(1+t/R)}{\varepsilon}
+\frac{R\ln[R/(R-z)]}{\varepsilon_{\rm Si}} .
$$

The planar counterpart is $t/\varepsilon+z/\varepsilon_{\rm Si}$. Take $z=1$ nm, a rough effective depth for small voltage changes in strong inversion, and a relative silicon permittivity of 11.7. The mean depth of the electrons can be larger, but added charge pulls the layer towards the oxide, and this makes the effective depth smaller. The capacitances become 1.681 and 1.480 $\mu{\rm F/cm^2}$, and the enhancement drops to 13.6 percent.

There are two reasons. The silicon layer is an added series element, which dilutes the change in the oxide. Moreover, field lines converge below the surface of the wire, so $R\ln[R/(R-z)]>z$: curvature makes the silicon part of the capacitance worse.

## Finite density of states

Adding electrons also raises their Fermi level. To size this effect, treat the sheet as a two-dimensional electron gas with $g$ states per unit energy and silicon surface area, spin included. With the chemical potential $\mu$ measured from the subband bottom,

$$
n=g\int_0^\infty\frac{d\epsilon}{1+e^{(\epsilon-\mu)/kT}}
=g\,kT\ln\left(1+e^{\mu/kT}\right).
$$

Differentiation gives $dn/d\mu=g\,e^{\mu/kT}/(1+e^{\mu/kT})$. The expression for $n$ also gives $1+e^{\mu/kT}=e^{n/(gkT)}$, and therefore

$$
C_q=e^2\frac{dn}{d\mu}
=e^2g\left[1-e^{-n/(gkT)}\right].
$$

A small change of gate voltage supplies both the electrostatic drop and the rise in $\mu$: $dV_G=e\,dn/C_{\rm geo}+d\mu/e$. Dividing by $e\,dn$ gives the differential capacitance

$$
\frac1C=\frac1{C_{\rm geo}}+\frac1{C_q}.
$$

This assumes that $z$ and the subband energy relative to the local potential stay fixed. The comparison below also uses the same $z$ for wire and plane, and takes the valleys and mass of a flat (100) surface for both, although the surface orientation changes around a real wire. For a planar sheet $g=g_vm/(\pi\hbar^2)$, with $g_v$ equivalent valleys of mass $m$. In the wire the sheet area is smaller than the surface area, so $g$ is multiplied by $1-z/R=0.8$.

With two valleys of mass 0.19 electron masses, 300 K and the same $n=1.28\times10^{13}\ {\rm cm^{-2}}$ in both geometries, $C_q$ is 19.9 $\mu{\rm F/cm^2}$ for the wire and 24.3 for the plane. The total capacitances are 1.550 and 1.395 $\mu{\rm F/cm^2}$, and the enhancement is 11 percent. It is 15 percent for $z=0.5$ nm and 7 percent for $z=1.5$ nm. These values of $C_q$ count the lowest subband only. At this density and temperature about a third of the electrons at a flat (100) surface sit in higher subbands and in the four other valleys, which roughly doubles $C_q$; doubling it in both geometries would move the 11 percent to about 12. The figure of 19 percent thus belongs to the oxide alone; the gain in complete gate capacitance is smaller and depends strongly on where the electrons sit.

## Tunnelling through the oxide

At 2 nm some electrons tunnel to the gate. Let $u$ be the distance from the silicon surface and $\Phi$ the barrier height there. For an electron starting at the conduction-band edge, the barriers in the wire and in the plane are

$$
U_w=\Phi-eV\frac{\ln(1+u/R)}{\ln(1+t/R)},\qquad
U_p=\Phi-eV\frac ut .
$$

They agree at both ends. The logarithm is concave, so it lies above the straight line between them, and $U_w<U_p$ throughout the interior. In the WKB approximation the transmission is $e^{-S}$ with

$$
S=\frac{2}{\hbar}\int_0^t\sqrt{2m_tU(u)}\,du .
$$

For rough values $\Phi=3.1$ eV and a tunnelling mass $m_t$ of half the electron mass, $S$ is 23.33 in the plane and 23.20 in the wire. Curvature raises the transmission by about 13.5 percent at equal voltage.

Multiplying the charge density $en$ by an assumed attempt rate of $5\times10^{13}\ {\rm s^{-1}}$ and by $e^{-S}$ gives a leakage current density $J$ of order $10^{-2}\ {\rm A/cm^2}$. Taking $J/V$ as the conductance per area, leakage equals the capacitive current at $f=J/(2\pi C_wV)$, somewhat below 1 kHz. A small-signal measurement responds to $dJ/dV$ instead, which is about 3.5 times larger in this model because the barrier also falls with voltage. The crossing then lies near 2 kHz. These are rough values, since errors in barrier, mass or thickness enter the exponent. Confinement also lifts the electrons above the band edge by a few tenths of an electronvolt, which is left out here. Each 0.1 eV multiplies the leakage by about 1.6, so the crossing may well lie near 10 kHz. A capacitance measurement should be made well above it.

## Beside a real device

A radius of 5 nm is a realistic scale for a gate-all-around silicon nanowire. A pure 2 nm SiO2 layer is a simplification: advanced logic transistors commonly use a thin SiO2-like layer beneath a dielectric of higher permittivity. For concentric layers the inverse capacitances must be added layer by layer, each with its own logarithm, and the single factor $F$ no longer suffices. Many devices also use wide sheets with rounded edges; their flat faces lack the enhancement derived for a circular wire. In the circular wire itself, the assumption that all the charge sits at the surface also fails. Within the sheet model, depth and density of states together move the result from 19 percent to roughly 7–15 percent. A real wire has one-dimensional subbands, and the depth of its electrons changes with density; at low density they can spread through the core. A reliable total capacitance therefore requires the Schrödinger and Poisson equations to be solved together. The numerical output lists the values for the cases treated here.

## Computed results

```
wire radius: 5.0 nm; oxide: 2.0 nm
relative permittivity: oxide 3.9, silicon 11.7
oxide voltage: 1.0 V; temperature: 300 K
x = t/R: 0.400; ln(1+x): 0.33647
capacitance ratio, formula: 1.18881
capacitance ratio, potential solver: 1.18881
enhancement: 18.88 percent
lower bound on ratio: 1.18322
upper bound on ratio: 1.20000
series ratio through order 1: 1.20000
series ratio through order 2: 1.18667
series ratio through order 3: 1.18933
ratio per gate area: 0.8491
ratio with silicon outside: 0.7830
equivalent planar thickness: 1.6824 nm
planar capacitance: 1.7266 uF/cm2
wire capacitance: 2.0526 uF/cm2
wire capacitance in SI: 0.02053 F/m2
capacitance per length: 0.6448 fF/um
electron density at 1 V: 1.281e+13 1/cm2
planar oxide field: 5.000 MV/cm
wire field at silicon: 5.944 MV/cm
wire field at gate: 4.246 MV/cm
enhancement at R = 50 nm: 1.99 percent
enhancement at R = 20 nm: 4.92 percent
enhancement at R = 10 nm: 9.70 percent
enhancement at R = 3 nm: 30.51 percent
assumed breakdown field: 10.0 MV/cm
breakdown voltage, planar: 2.000 V
breakdown voltage, wire: 1.682 V
assumed charge depth: 1.0 nm
wire C with depth: 1.681 uF/cm2
planar C with depth: 1.480 uF/cm2
enhancement with depth: 13.58 percent
subband model: 2 valleys, mass 0.19 m_e
wire quantum capacitance: 19.94 uF/cm2
planar quantum capacitance: 24.31 uF/cm2
wire total C: 1.550 uF/cm2
planar total C: 1.395 uF/cm2
total enhancement, depth 0.5 nm: 14.65 percent
total enhancement, depth 1.0 nm: 11.13 percent
total enhancement, depth 1.5 nm: 6.83 percent
C change for 0.1 nm thinner oxide: 4.47 percent
tunnel barrier: 3.1 eV; mass: 0.5 m_e
tunnel exponent, planar: 23.329
tunnel exponent, wire: 23.203
transmission ratio wire/planar: 1.135
assumed attempt rate: 5.0e+13 1/s
rough wire leakage: 8.6e-03 A/cm2
rough leakage corner frequency: 6.7e+02 Hz
```
